# Half-Selected Cells When Several Bits of a Row Are Written Together

## Problem

A crossbar memory has $N$ row lines and $N$ column lines, with $N\ge 2$, and one two-terminal cell at each of the $N^2$ crossings. A cell is written when the full voltage $V$ stands across it for a fixed pulse time. Under half-voltage biasing the selected row is held at $V$, the selected columns at $0$, and every other line at $V/2$. A cell that receives $V/2$ is called half-selected: it isn't written, but it leaks.

In one pulse, $k$ cells of the same row are written together, all with the same polarity, where $1\le k\le N$.

1. How many cells are half-selected?
2. Suppose that every half-selected cell carries the same current $I_h$, and that the pulse time does not depend on $k$. By what factor does the leakage per written bit fall when $k$ bits are written together instead of one at a time, and what is the largest value of this factor?
3. What remains of the answer if the cells leak unequally, if leakage is measured by the energy drawn from the supply, or if the bits of the row need both polarities?
4. Evaluate the result for $N=256$ and $k=8$, and judge which neglected effects matter.

Lines are first taken as perfect conductors. "Leakage" means the summed current through half-selected cells, unless energy is named.

## First estimate by scaling

Half-selected cells lie along selected lines. Each line crosses about $N$ cells, and a pulse selects one row and $k$ columns, so

$$
H_{\rm est}(k)=(k+1)N .
$$

The leakage per bit is then proportional to $N(k+1)/k=N(1+1/k)$. For $k=1$ this is $2N$. The estimated gain, meaning the factor by which leakage per bit falls, is

$$
G_{\rm est}(k)=\frac{2N}{N(k+1)/k}=\frac{2k}{k+1}.
$$

The physical content is already visible. A single-bit write pays for one row and one column. Bits written together share the row, but each still needs its own column. Sharing can remove at most the row's half of the cost, so the estimate tends to 2 for many bits. It does not settle whether 2 can be reached or exceeded, because it treats the crossings of selected lines carelessly.

## Exact solution

### Counting the cells

Take the bias of a cell as row potential minus column potential. There are four kinds of cell:

- selected row, selected column: bias $V-0=V$, with $k$ cells;
- selected row, unselected column: bias $V-V/2=V/2$, with $N-k$ cells;
- unselected row, selected column: bias $V/2-0=V/2$, with $k(N-1)$ cells;
- unselected row, unselected column: bias $V/2-V/2=0$, with $(N-1)(N-k)$ cells.

The first two kinds add to $N$, the cells of the selected row. The last two add to $(N-1)(k+N-k)=N(N-1)$, the cells of all other rows. The sum is $N^2$, so no cell is missing. Both half-selected kinds have the same sign of bias, which is why one current $I_h$ can describe them. Their number is

$$
H(k)=(N-k)+k(N-1)=N-k+kN-k=N+k(N-2).
$$

Sorting the cells by their bias one at a time, for every $N$ from 2 to 14 and every $k$, with randomly chosen columns, gives the same counts.

For $N>2$ the total $H(k)$ grows with $k$: a pulse that writes more bits leaks more. What falls is the share of each bit,

$$
\frac{H(k)}{k}=N-2+\frac{N}{k}.
$$

### The gain and its bound

For one bit, $H(1)=N+N-2=2(N-1)$. With equal currents $I_h$ and equal pulse times, the gain is the ratio of cell counts per bit:

$$
G(k)=\frac{H(1)}{H(k)/k}=\frac{2k(N-1)}{N+k(N-2)} .
$$

To find its largest value, subtract it from 2 over the common denominator $H(k)$:

$$
2-G(k)=\frac{2N+2k(N-2)-2k(N-1)}{H(k)}
=\frac{2N-2k}{H(k)}=\frac{2(N-k)}{H(k)} .
$$

The denominator is positive and $k\le N$, so $G\le 2$. Equality requires $k=N$: the whole row is written at once. No half-selected cells then remain on the row, and each bit is charged with the $N-1$ other cells of its own column. A single-bit write is charged with $N-1$ cells on the column and another $N-1$ on the row, which is twice as many.

Two limits show how the bound is approached. For fixed $k$ and $N\to\infty$, $G\to 2k/(k+1)$, which stays below 2. If instead a fixed fraction $f=k/N$ of the row is written, then

$$
2-G=\frac{2N(1-f)}{N+fN(N-2)}=\frac{2(1-f)}{1+f(N-2)},
$$

which vanishes as $1/N$. In a large array, a small fraction of the row therefore captures nearly the whole gain. At the other extreme, $N=2$ gives $H=2$ for both $k=1$ and $k=2$, so writing two bits together halves the leakage per bit.

## Comparison of estimate and solution

The estimate counts $N$ cells on each of the $k+1$ selected lines. Each of the $k$ written cells lies on two selected lines, so it is counted twice, although it is not half-selected at all. Removing these $2k$ false counts gives

$$
(k+1)N-2k=N+k(N-2)=H(k),
$$

which is the exact count. For the gain, the difference is

$$
G-G_{\rm est}=2k\,\frac{(N-1)(k+1)-H(k)}{(k+1)H(k)} .
$$

The numerator of the fraction is $Nk+N-k-1-N-kN+2k=k-1$, so

$$
G-G_{\rm est}=\frac{2k(k-1)}{(k+1)H(k)}\ge 0 .
$$

The estimate is thus a lower bound, $2k/(k+1)\le G\le 2$. Dividing by $G=2k(N-1)/H$ gives its error relative to the exact gain,

$$
\frac{G-G_{\rm est}}{G}=\frac{k-1}{(k+1)(N-1)}<\frac{1}{N-1}.
$$

For $N=256$ and $k=8$, the estimate gives $16/9=1.778$ and the exact formula 1.783, a difference of 0.3 %. Scaling suffices for the size of the gain; the exact count is needed to show that 2 is attained at $k=N$ and not exceeded.

## When the assumptions change

### Unequal cells

Let cell $(i,j)$ carry the current $g_{ij}$ when half-selected. Suppose the whole array is written, row by row, in groups of $k$ cells, with $k$ a divisor of $N$. The $g_{ij}$ are held fixed throughout, although real writing changes cell states.

While row $i$ is written, cell $(i,j)$ is half-selected in every pulse except the one that writes it, hence $N/k-1$ times. While any other row is written, column $j$ is selected once, and there are $N-1$ other rows. The leakage summed over all pulses is therefore

$$
\left(\frac Nk-1+N-1\right)\sum_{ij}g_{ij}
=\left(\frac Nk+N-2\right)\sum_{ij}g_{ij}.
$$

The factor in brackets is $H(k)/k$. The pattern of leakage cancels from the ratio between $k=1$ and larger $k$, so the same $G(k)$ holds for the array as a whole. The bracket is also the number of half-voltage pulses that each cell endures in one pass over the array, so this exposure falls by the same factor.

A particular row need not obey the bound. Let $R$ be the sum of $g_{ij}$ over the row being written, and $C$ the sum over all other rows. Writing the row in $N$ separate pulses makes each of its cells leak $N-1$ times and every other cell once, a total of $(N-1)R+C$. Writing it in one pulse leaves only $C$. The gain is

$$
G_{\rm row}=1+\frac{(N-1)R}{C}.
$$

For equal cells, $R=Ng$ and $C=(N-1)Ng$, and the gain is 2. If the row is ten times leakier than all the others, $C$ is ten times smaller at the same $R$, and the gain is 11. If the row leaks ten times less than the others, the gain is 1.1. The twofold bound is thus a statement about equal cells or about the leakage summed over the whole array.

### Energy drawn from the supply

The half-selected cells turn the power $H(k)I_hV/2$ into heat. Whether the supply delivers just this much depends on how the $V/2$ potential is made.

The rail at $V$ feeds $(N-k)I_h$ into the half-selected cells of the row. This current arrives on the unselected columns and enters the $V/2$ rail. The unselected rows take $k(N-1)I_h$ out of the same rail. Its net output is

$$
\left[k(N-1)-(N-k)\right]I_h=N(k-1)I_h\ge 0 .
$$

If both rails are ideal sources, and the $V/2$ rail can pass current from the columns on to the rows, the delivered leakage power is

$$
P=V(N-k)I_h+\frac V2N(k-1)I_h
=\frac{VI_h}{2}\left[2N-2k+Nk-N\right]=\frac{VI_h}{2}H(k).
$$

This equals the heat in the cells, and the gain $G(k)$ applies to energy as well.

A linear regulator behaves differently: it takes its output current from the rail at $V$ and burns the voltage difference. Neglecting its own operating current, the power drawn is

$$
P_{\rm lin}=V\left[(N-k)+N(k-1)\right]I_h=Vk(N-1)I_h .
$$

Per bit this is $V(N-1)I_h$, independent of $k$. The saving in the cells is lost in the regulator. At $k=1$ the net output of the $V/2$ rail is zero, so the regulator burns nothing; as $k$ grows, its loss grows to cancel the gain.

### Both polarities in one row

If $m$ cells of a full row need one polarity and $N-m$ the other, with $0<m<N$, two pulses are required. In the second, the selected row is at $0$ and the selected columns at $V$. The half-selected cells then have bias $-V/2$, and their number follows from the same count. Together,

$$
H(m)+H(N-m)=2N+\left[m+N-m\right](N-2)=N^2 .
$$

This is $N$ cells per bit. If the currents at $\pm V/2$ have equal magnitude and both pulses equal length, the gain over single-bit writing is $2(N-1)/N$, or 1.992 for $N=256$. For a full row of a large array, mixed data therefore add little leakage, although the row takes two pulses instead of one. For small groups the added leakage is larger: at $N=256$, eight bits that split four and four have $2H(4)/8=318$ half-selected cells per bit, and the gain is $510/318=1.604$ instead of 1.783.

## Worked example

Take $N=256$, $V=3.0$ V and a pulse of 50 ns. Each cell, a memory element in series with a nonlinear selector, follows

$$
I(U)=I_0\sinh(U/U_0),\qquad U_0=0.20\ {\rm V},
$$

with $I_0$ fixed by a write current of 10 µA at $U=V$. This gives $I_0=6.118$ pA and

$$
I_h=I_0\sinh(1.5/0.20)=5.53\ {\rm nA},
$$

which is 1808 times smaller than the write current. All cells are taken to be in the same, leaky state.

For one bit, $H(1)=2\times255=510$ and the leakage is $510\times5.53$ nA $=2.82$ µA. For eight bits,

$$
H(8)=256+8\times254=2288,\qquad \frac{H(8)}{8}=286 .
$$

The pulse now leaks 12.66 µA in total, but 1.58 µA per bit. The gain is $510/286=1.783$. Doubling $k$ to 16 raises it to 1.889, and the full row gives 2. A gain of 1.9 needs $k=18$, which is 7 % of the row.

With ideal rails, the leakage energy per bit is $286\times5.53\ {\rm nA}\times1.5\ {\rm V}\times50\ {\rm ns}=0.119$ pJ, against 0.212 pJ for single-bit writing. The written cell itself takes $3.0\ {\rm V}\times10\ \mu{\rm A}\times50\ {\rm ns}=1.5$ pJ. For perfect lines the sum therefore falls by a factor of $1.712/1.619=1.057$. With the resistive wires treated below, and the drive raised to make up for their voltage drop, the factor is only 1.03 to 1.04, depending on where the eight bits lie on the row. With a linear $V/2$ regulator, the leakage energy drawn stays at 0.212 pJ per bit.

### Effects left out of the count

**Wires.** Copper-like lines 30 nm wide and 60 nm high, at 60 nm pitch and an effective resistivity of 5 µΩ cm, have 1.67 Ω per cell pitch. The currents and voltages of the whole array were solved together, with each line driven from one end and the selected lines farthest from the drivers. At this fixed drive the leakage gain at $k=8$ becomes 1.793, a shift of 0.5 %, but the written cells get less voltage than in a single-bit write. If the drive is raised to 3.028 V, and the half-voltage in proportion, the worst-placed of the eight cells gets the same voltage as in a single-bit write at 3.0 V. The gain is then 1.67. With the drive matched in the same way, it is 1.68 at $k=10$ and 1.63 at $k=17$: for adjacent bits at the far end of the row, going well beyond ten adds more leakage through the higher drive than it saves by sharing the row. Bits spread evenly along the row need a smaller rise in drive, and their gain is 1.73 at $k=8$ and 1.75 at both $k=10$ and $k=17$. With the drive kept at 3.0 V, the lowest voltage on a written cell is 2.991 V for $k=1$, 2.967 V for $k=8$ and 2.780 V for $k=256$. Because the cell law is steep, the corresponding currents are 9.6, 8.5 and 3.3 µA. At $k=256$ the worst-placed cell gets a third of its intended current, so the full-row limit is not a usable operating point for these wires and this drive.

**Current density.** At $k=8$ the selected row carries 80 µA of write current and 1.4 µA of leakage. Over a cross-section of $1.8\times10^{-11}$ cm² this is $4.5\times10^6$ A/cm². If $10^7$ A/cm² is taken as a rough ceiling, $k$ is limited to about 17. The gain there would be about 1.9 for perfect lines, but it is only 1.63 for adjacent bits at the far end of the wires above, with the drive raised to match the single-bit cell voltage.

**Rail mismatch.** Let the unselected columns sit 20 mV below $V/2$. The half-selected cells on the row then see 1.52 V, and their current rises by the factor $e^{0.020/0.20}=1.105$. Nominally unbiased cells also leak, but supply 1.3 % of the total at $k=1$. The gain at $k=8$ rises from 1.783 to 1.875, because the added leakage lies mostly on the row, the part that is shared. At $k=N$ such a mismatch takes the gain above 2: the single-bit leakage exceeds $510I_h$, while the full-row value remains $255I_h$ per bit. The sign matters: with the unselected columns 20 mV above $V/2$, and currents summed by magnitude, the gain falls to 1.736 at $k=8$ and to 1.933 for the full row. Equal cells alone therefore do not guarantee the bound: its derivation also assumes equal half-voltages.

**Line charging.** Moving a line by $V/2$ and back dissipates $C(V/2)^2$, where $C$ is its capacitance, taken as constant. With 0.2 fF/µm, $C=3.07$ fF. If all lines rest at $V/2$ between pulses, one row and $k$ columns move, and the cost per bit is $C(V/2)^2(1+1/k)$: 13.8 fJ at $k=1$ and 7.8 fJ at $k=8$. This is about 7 % of the leakage energy in both cases. The capacitance of the cells themselves is not included. For cells 30 nm square with a 15 nm stack of relative permittivity 20, it would add about 12 fJ and 7 fJ per bit, nearly doubling the charging cost. If the lines are instead returned to 0 after every pulse, nearly all of them move each time. Charging the lines alone then costs 3.6 pJ per bit at $k=1$ and 0.44 pJ at $k=8$, more than the leakage energy in both cases.

**Temperature.** If the half-selected current is thermally activated with 0.20 eV, it grows 3.5-fold between 300 K and 358 K. A uniform rise cancels from $G$, but it lifts the single-bit leakage energy to about 0.74 pJ, half the nominal write energy. Sharing the row then matters more to the total.

### Relation to real cells

The parameters are rough values in the regime of a hafnium-oxide resistive cell with a series selector. A write current of 10 µA is towards the low end for filamentary oxide cells; larger currents tighten the wire limits on $k$. The mean field at 3 V across an assumed 15 nm stack is 2 MV/cm. How it divides between memory layer and selector is not treated, so this number alone does not exclude breakdown. The smooth sinh law also omits the abrupt change of resistance during switching.

The cells of a real array are not equal: stored data and device spread make their leakages differ. For the tenfold contrast considered above, this moves the full-row gain of one row from 2 to 11, while the gain in total leakage over the whole array stays at 2 if the leakages are frozen. As a design rule for equal cells, ideal rails and $N\gg1$, about ten bits per pulse secure most of the available saving in leakage, provided the row line can carry their combined write current and the voltage drop along the lines leaves every written cell enough voltage to switch within the pulse. The gain for seven values of $k$ is listed in the numerical output below.

## Computed values

```
array size N = 256; main case k = 8
write voltage V = 3.0 V; selector U0 = 0.20 V
write current = 10.0 uA; pulse = 50 ns
current prefactor I0 = 6.118 pA
half-selected cell current = 5.531 nA
ratio I(V)/I(V/2) = 1808
k | half-selected | per bit | leakage per bit (uA) | gain
  1 |    510 |  510.000 | 2.8207 | 1.0000
  2 |    764 |  382.000 | 2.1128 | 1.3351
  4 |   1272 |  318.000 | 1.7588 | 1.6038
  8 |   2288 |  286.000 | 1.5818 | 1.7832
 16 |   4320 |  270.000 | 1.4933 | 1.8889
 64 |  16512 |  258.000 | 1.4270 | 1.9767
256 |  65280 |  255.000 | 1.4104 | 2.0000
zero-bias cells at k=8: 63240
total leakage per pulse, k=1: 2.821 uA
total leakage per pulse, k=8: 12.655 uA
smallest k with gain >= 1.9: 18
two-polarity full row, gain = 1.9922
write energy per bit = 1.500 pJ
leakage energy per bit, k=1: 0.2116 pJ
leakage energy per bit, k=8: 0.1186 pJ
fall of write + leakage energy per bit: factor 1.0574
linear V/2 regulator, leakage energy drawn per bit, k=1: 0.2116 pJ, k=8: 0.2116 pJ
wire: 30 nm wide, 60 nm high, pitch 60 nm, 5 uohm cm
wire resistance per cell pitch = 1.667 ohm
with wires, k=1: lowest written-cell voltage 2.9912 V, its current 9.571 uA
with wires, k=8: lowest written-cell voltage 2.9672 V, its current 8.488 uA
with wires, k=256: lowest written-cell voltage 2.7796 V, its current 3.322 uA
with wires, k=8: leakage gain per bit 1.7927
with wires, k=256: leakage gain per bit 1.9920
selected-row current at k=8: 81.37 uA
its current density = 4.521e+06 A/cm2
largest k below rough limit 1e+07 A/cm2: 17
V/2 rail mismatch 20 mV: gain at k=8 is 1.8751
share of nominally unbiased cells then, k=1: 1.32 %
line capacitance = 3.072 fF (from 0.2 fF/um)
line charging per bit, k=1: 13.82 fJ, k=8: 7.78 fJ
half-selected current from 300 to 358 K, activation 0.20 eV: factor 3.50
mean field at V over 15 nm stack = 2.00 MV/cm
one row 10 times leakier than the rest: full-row gain 11.00
```
